# How 1 V divides between a vacuum gap and depleted GaAs: a numerical check

```python
"""
Result under test: a flat metal tip, a vacuum gap d and n-type GaAs of doping N.
A depleting bias V produces the surface band bending
    V_s = a W^2,  W = sqrt(D^2 + V/a) - D,  a = e N/(2 eps eps0),  D = eps d,
which is about 0.51 V for V = 1 V, d = 1 nm, N = 1e18 cm^-3.
W: depletion width; eps: relative permittivity; u: upward band bending in volts.
Assumed: flat bands at zero bias, no surface charge, no inversion.
Lengths are in nm and potentials in V unless a name says otherwise.
The independent road is a nonlinear Poisson solver with mobile electrons.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import trapezoid
from scipy.optimize import brentq
from scipy.sparse import diags, kron, csc_matrix
from scipy.sparse.linalg import spsolve

# Inputs; the material data are rough typical values for GaAs
bias = 1.0
gap = 1.0
doping_cm3 = 1e18
eps = 12.9
mass_e, mass_h = 0.067, 0.5
band_gap = 1.42

doping = doping_cm3 * 1e-21                     # nm^-3
e_over_eps0 = sc.e / sc.epsilon_0 * 1e9         # V nm
charge = e_over_eps0 * doping                   # e N/eps0 in V/nm^2
a = charge / (2 * eps)
D = eps * gap


def depletion(voltage, pressure=0.0, sheet_width=0.0):
    """Width and bending; pressure = P/(eN), sheet_width = N_s/N."""
    width = np.sqrt(D**2 + (voltage - pressure) / a + 2 * D * sheet_width) - D
    return width, a * width**2 + pressure


# Fermi-Dirac integrals by the trapezoidal rule in x = sqrt(energy/kT)
x_step = 0.15
x = np.arange(0, 8.4, x_step)


def fermi_half(eta):
    """Normalized integral of order 1/2 and its derivative."""
    f = 1 / (1 + np.exp(x**2 - np.asarray(eta)[..., None]))
    weight = 4 / np.sqrt(np.pi) * x**2 * x_step
    return f @ weight, (f * (1 - f)) @ weight


def band_density(mass, temperature):
    """Effective density of states in nm^-3."""
    thermal = mass * sc.m_e * sc.k * temperature / (2 * np.pi * sc.hbar**2)
    return 2 * thermal**1.5 * 1e-27


def fermi_electrons(temperature):
    """Occupation law n(u)/N, Fermi level above band edge, and P/(eN)."""
    vt = sc.k * temperature / sc.e
    ratio = doping / band_density(mass_e, temperature)
    eta0 = brentq(lambda t: float(fermi_half(t)[0]) - ratio, -10, 30)
    f = 1 / (1 + np.exp(x**2 - eta0))
    order_three_half = 8 / (3 * np.sqrt(np.pi)) * np.sum(x**4 * f) * x_step

    def law(u):
        value, slope = fermi_half(eta0 - u / vt)
        return value / ratio, -slope / (ratio * vt)

    return law, eta0 * vt, vt * order_three_half / ratio, eta0


def cold_electrons(vt):
    """Boltzmann electrons with a small artificial thermal voltage."""
    def law(u):
        n = np.exp(-u / vt)
        return n, -n / vt
    return law


def solve_bending(voltage, law, step=0.05, depth=70.0, sheet=0.0, radius=None):
    """Surface bending on the axis; radius=None means a planar tip."""
    nz = int(round(depth / step))
    thick = np.full(nz, step)
    thick[0] = step / 2
    main = np.full(nz, 2 * eps / step)
    main[0] = eps / step
    off = np.full(nz - 1, -eps / step)
    vertical = diags([off, main, off], [-1, 0, 1])
    if radius is None:
        area, local_gap = np.ones(1), np.array([gap])
        radial = np.zeros((1, 1))
    else:
        dr = 1.5
        faces = np.arange(0, 120 + dr / 2, dr)
        area = np.pi * np.diff(faces**2)
        centre = (faces[1:] + faces[:-1]) / 2
        local_gap = gap + centre**2 / (2 * radius)
        g = 2 * np.pi * faces[1:-1] / dr
        radial = (np.diag(np.r_[g, 0] + np.r_[0, g])
                  - np.diag(g, 1) - np.diag(g, -1))
    top = np.zeros(nz)
    top[0] = 1
    matrix = (kron(diags(area), vertical)
              + eps * kron(csc_matrix(radial), diags(thick))
              + kron(diags(area / local_gap), diags(top))).tocsc()
    source = np.kron(area * (voltage / local_gap + e_over_eps0 * sheet), top)
    volume = charge * np.kron(area, thick)
    u = np.zeros(nz * len(area))
    for _ in range(200):
        n, dn = law(u)
        residual = matrix @ u + volume * (1 - n) - source
        change = spsolve((matrix + diags(-volume * dn)).tocsc(), -residual)
        u = u + change
        if np.max(np.abs(change)) < 1e-9:
            return u[0]
    raise AssertionError("Poisson solver did not converge")


def cold_limit(voltage, sheet=0.0):
    """Linear extrapolation of the solver to zero thermal voltage."""
    one = solve_bending(voltage, cold_electrons(0.001), sheet=sheet)
    two = solve_bending(voltage, cold_electrons(0.002), sheet=sheet)
    return 2 * one - two


# Depletion result against the Poisson solver in the cold limit
W, Vs = depletion(bias)
gap_drop = bias - Vs
share_slope = W / (W + D)
Vs_cold = cold_limit(bias)
assert abs(Vs_cold - Vs) < 2e-4
assert abs(Vs_cold / bias - W / (W + 2 * D)) < 2e-4
assert abs(Vs_cold - 0.51) < 0.005
slope_cold = (cold_limit(1.05) - cold_limit(0.95)) / 0.10
assert abs(slope_cold - share_slope) < 2e-3
other_biases = [0.5, 2.0]
for v in other_biases:
    assert abs(cold_limit(v) - depletion(v)[1]) < 3e-4

# Mobile degenerate electrons: the pressure correction
law300, fermi300, p300, eta300 = fermi_electrons(300.0)
polylog = -mp.re(mp.polylog(mp.mpf(3) / 2, -mp.exp(eta300)))
assert abs(float(polylog) - float(fermi_half(eta300)[0])) < 1e-8
Vs300 = solve_bending(bias, law300)
assert abs(Vs300 - depletion(bias, p300)[1]) < 3e-4
law77, fermi77, p77, _ = fermi_electrons(77.0)
Vs77 = solve_bending(bias, law77)
assert abs(Vs77 - depletion(bias, p77)[1]) < 3e-4

# Trapped surface electrons and contact potential
sheet_cm2 = 1e12
sheet = sheet_cm2 * 1e-14
Vs_sheet = depletion(bias, sheet_width=sheet / doping)[1]
Vs_sheet0 = depletion(0.0, sheet_width=sheet / doping)[1]
assert abs(cold_limit(bias, sheet) - Vs_sheet) < 3e-4
assert abs(cold_limit(0.0, sheet) - Vs_sheet0) < 3e-4
offset = 0.5
Vs_offset = depletion(bias + offset)[1]
Vs_offset0 = depletion(offset)[1]

# Curved tip, local-gap estimate; a huge radius must restore the plane
planar_coarse = solve_bending(bias, law300, step=0.5, depth=60.0)
huge = solve_bending(bias, law300, step=0.5, depth=60.0, radius=1e9)
assert abs(huge - planar_coarse) < 1e-6
assert abs(planar_coarse - Vs300) < 2e-3
radii = [10.0, 30.0, 100.0]
curved = [solve_bending(bias, law300, step=0.5, depth=60.0, radius=R)
          for R in radii]
assert curved[0] < curved[1] < curved[2] < planar_coarse


# Random donors: surface response to one donor at depth z, wave number k
def influence(k, z, width):
    stiffness = eps * k / np.tanh(k * width) + k / np.tanh(k * gap)
    return (e_over_eps0 * np.sinh(k * (width - z))
            / np.sinh(k * width) / stiffness)


def meshed_influence(k, z, width, h=0.05):
    """Same response from a mesh of gap and slab between grounded planes."""
    n_gap, n_slab = int(round(gap / h)), int(round(width / h))
    face = np.r_[np.ones(n_gap), np.full(n_slab, eps)]
    both = face[:-1] + face[1:]
    m = (np.diag(both / h + k**2 * h * both / 2)
         - np.diag(face[1:-1] / h, 1) - np.diag(face[1:-1] / h, -1))
    rhs = np.zeros(len(both))
    rhs[n_gap - 1 + int(round(z / h))] = e_over_eps0
    return np.linalg.solve(m, rhs)[n_gap - 1]


for k_test, z_test in [(0.05, 10.0), (0.3, 5.0)]:
    meshed = meshed_influence(k_test, z_test, 27.0)
    assert abs(meshed / influence(k_test, z_test, 27.0) - 1) < 2e-3

z_grid = np.linspace(0, W, 2001)
from_tip = bias / gap / (eps / W + 1 / gap)
from_donors = doping * trapezoid(influence(1e-6, z_grid, W), z_grid)
assert abs(from_tip - from_donors - Vs) < 1e-5
k_grid = np.geomspace(1e-4, 12, 500)
squares = np.array([trapezoid(influence(k, z_grid, W)**2, z_grid)
                    for k in k_grid])
scatter = np.sqrt(doping * trapezoid(k_grid * squares / (2 * np.pi), k_grid))

# Inversion, pair creation and charge in transit
vt300 = sc.k * 300 / sc.e
to_valence = band_gap + fermi300 - Vs300
holes_cm3 = band_density(mass_h, 300.0) * np.exp(-to_valence / vt300) * 1e21
assert holes_cm3 < 1e-6 * doping_cm3
assert bias < band_gap
current, speed = 1e-10, 1e5                     # A and m/s, rough
in_transit = current / sc.e * W * 1e-9 / speed
assert in_transit < 0.01

print(f"Bias: {bias:.2f} V")
print(f"Vacuum gap d: {gap:.2f} nm")
print(f"Donor density N: {doping_cm3:.1e} cm^-3")
print(f"Relative permittivity (rough): {eps:.1f}")
print(f"Electron mass (rough): {mass_e:.3f} m_e")
print(f"Hole mass (rough): {mass_h:.2f} m_e")
print(f"Band gap (rough): {band_gap:.2f} eV")
print(f"Curvature constant a: {a:.4e} V/nm^2")
print(f"V/a: {bias / a:.1f} nm^2")
print(f"Equivalent gap thickness D: {D:.2f} nm")
print(f"Depletion width W: {W:.2f} nm")
print(f"Band bending V_s, depletion formula: {Vs:.4f} V")
print(f"Band bending, cold Poisson solver: {Vs_cold:.4f} V")
print(f"Drop in vacuum gap: {gap_drop:.4f} V")
print(f"Field in vacuum: {gap_drop / gap * 10:.2f} MV/cm")
print(f"Peak field in GaAs: {2 * a * W * 10:.3f} MV/cm")
print(f"Depleted charge N W: {doping * W * 1e14:.2e} cm^-2")
print(f"Differential share dV_s/dV, formula: {share_slope:.3f}")
print(f"Differential share, solver: {slope_cold:.3f}")
for v in other_biases:
    print(f"Band bending at {v:.1f} V bias: {depletion(v)[1]:.3f} V")
print(f"Fermi level above band edge, 300 K: {fermi300 * 1e3:.1f} meV")
print(f"Pressure term P/(eN), 300 K: {p300 * 1e3:.1f} mV")
print(f"Band bending with electrons, 300 K: {Vs300:.4f} V")
print(f"Fermi level above band edge, 77 K: {fermi77 * 1e3:.1f} meV")
print(f"Pressure term P/(eN), 77 K: {p77 * 1e3:.1f} mV")
print(f"Band bending with electrons, 77 K: {Vs77:.4f} V")
print(f"Contact offset (rough size): {offset:.2f} V")
print(f"  total bending at 1 V bias: {Vs_offset:.3f} V")
print(f"  bending at zero bias: {Vs_offset0:.3f} V")
print(f"  part due to bias: {Vs_offset - Vs_offset0:.3f} V")
print(f"Trapped surface electrons (trial): {sheet_cm2:.1e} cm^-2")
print(f"  total bending at 1 V bias: {Vs_sheet:.3f} V")
print(f"  bending at zero bias: {Vs_sheet0:.3f} V")
print(f"  part due to bias: {Vs_sheet - Vs_sheet0:.3f} V")
for R, value in zip(radii, curved):
    print(f"Bending, tip radius {R:.0f} nm, 300 K: {value:.3f} V")
print(f"Donors in a cube of side W: {doping * W**3:.1f}")
print(f"Rms scatter from random donors: {scatter * 1e3:.0f} mV")
print(f"Fermi level above surface valence edge: {to_valence:.2f} eV")
print(f"Surface hole density, 300 K: {holes_cm3:.1e} cm^-3")
print(f"Tunnel current (rough): {current * 1e9:.2f} nA")
print(f"Carrier speed (rough): {speed:.1e} m/s")
print(f"Mean number of electrons in transit: {in_transit:.1e}")
print("all good")
```

It prints:

```
Bias: 1.00 V
Vacuum gap d: 1.00 nm
Donor density N: 1.0e+18 cm^-3
Relative permittivity (rough): 12.9
Electron mass (rough): 0.067 m_e
Hole mass (rough): 0.50 m_e
Band gap (rough): 1.42 eV
Curvature constant a: 7.0136e-04 V/nm^2
V/a: 1425.8 nm^2
Equivalent gap thickness D: 12.90 nm
Depletion width W: 27.00 nm
Band bending V_s, depletion formula: 0.5114 V
Band bending, cold Poisson solver: 0.5114 V
Drop in vacuum gap: 0.4886 V
Field in vacuum: 4.89 MV/cm
Peak field in GaAs: 0.379 MV/cm
Depleted charge N W: 2.70e+12 cm^-2
Differential share dV_s/dV, formula: 0.677
Differential share, solver: 0.677
Band bending at 0.5 V bias: 0.197 V
Band bending at 2.0 V bias: 1.239 V
Fermi level above band edge, 300 K: 41.9 meV
Pressure term P/(eN), 300 K: 35.9 mV
Band bending with electrons, 300 K: 0.5231 V
Fermi level above band edge, 77 K: 53.7 meV
Pressure term P/(eN), 77 K: 23.1 mV
Band bending with electrons, 77 K: 0.5189 V
Contact offset (rough size): 0.50 V
  total bending at 1 V bias: 0.865 V
  bending at zero bias: 0.197 V
  part due to bias: 0.668 V
Trapped surface electrons (trial): 1.0e+12 cm^-2
  total bending at 1 V bias: 0.636 V
  bending at zero bias: 0.042 V
  part due to bias: 0.594 V
Bending, tip radius 10 nm, 300 K: 0.231 V
Bending, tip radius 30 nm, 300 K: 0.305 V
Bending, tip radius 100 nm, 300 K: 0.384 V
Donors in a cube of side W: 19.7
Rms scatter from random donors: 37 mV
Fermi level above surface valence edge: 0.94 eV
Surface hole density, 300 K: 1.5e+03 cm^-3
Tunnel current (rough): 0.10 nA
Carrier speed (rough): 1.0e+05 m/s
Mean number of electrons in transit: 1.7e-04
all good
```
